Why a Ferroelectric Monolayer's Uniform Barrier Does Not Alone Fix Tc

**1. Cells that do not interact**

Take a sheet of N cells, each with a scalar polarization P_i and the same double well,

V(P) = E_b[(P/P0)² − 1]².

The minima are P = ±P0, and the barrier at P = 0 is E_b. Suppose first that the cells do not interact. With u = P/P0, a field that adds −hu to each cell's energy gives

⟨u⟩ = ∫ u exp{−[V − hu]/(k_BT)} du / ∫ exp{−[V − hu]/(k_BT)} du.

At any T > 0 both integrals are smooth in h, and the denominator is positive. At h = 0 the numerator vanishes, because its integrand is odd. The polarization therefore goes smoothly to zero with the field, however large N is. There is no ferroelectric order at any positive temperature, whether E_b is 1 meV or 1 eV.

A high barrier makes each cell choose a sign and may make it slow to change that sign. It does not make neighbouring cells choose the same sign. That is the work of the coupling.

**2. A coupling that leaves the uniform well unchanged**

Put the cells on a square lattice and join nearest neighbours:

E = Σ_i V(P_i) + (D/2) Σ_<ij> (P_i − P_j)², D > 0.

Each bond is counted once. The polarization is classical, the cell shape is fixed, and long-range dipole forces are left for section 9. Define

J = D P0², κ = J/E_b.

In a uniform state every difference P_i − P_j vanishes, so

E/N = V(P)

for every D. A calculation that moves all cells together thus finds the same minima and barrier whatever the coupling. Direct evaluation of the lattice energy at κ = 0.2 and κ = 3 gives a barrier of 1.0000 E_b both times.

The form of the coupling matters here. Expanding one bond,

(J/2)(u_i − u_j)² = (J/2)(u_i² + u_j²) − J u_i u_j.

Each cell has four bonds, so the squares add 2Ju_i² to its energy. If one kept the on-site term V and used the product −J u_i u_j alone, the uniform energy per cell would be

E_b(u² − 1)² − 2Ju².

Setting its derivative with respect to u² to zero gives u² = 1 + κ, where the energy is E_bκ² − 2E_bκ(1 + κ) = −E_b(2κ + κ²). At u = 0 it is E_b. The uniform barrier would then be E_b(1 + κ)² and would reveal the coupling. The difference form compares materials whose uniform wells really are identical.

**3. What the barrier does contribute**

The quartic well is often written

V = −AP²/2 + BP⁴/4 + A²/(4B).

Completing the square gives V = (B/4)(P² − A/B)². Hence P0² = A/B and E_b = BP0⁴/4 = A²/(4B). In terms of u,

E/(k_BT) = (E_b/k_BT) { Σ_i (u_i² − 1)² + (κ/2) Σ_<ij> (u_i − u_j)² }.

The change from P to u multiplies the partition function by the constant P0^N, which cannot affect a transition. The state depends on two numbers, k_BT/E_b and κ, so the transition obeys

k_BTc = E_b f(κ).

The barrier sets an energy scale, and κ decides how many of those units are needed. Section 1 gave the case κ = 0. The rest of the problem is f.

**4. Rigid cells: the weak-coupling limit**

Let κ become small and consider temperatures of order J/k_B. Near a minimum put u = 1 + η:

(u² − 1)² = (2η + η²)² ≈ 4η².

Since 4η² = ½·8η², the thermal variance is k_BT/(8E_b). This tends to zero with κ, so each cell becomes a sign s_i = ±1. A bond between equal signs costs nothing, and one between opposite signs costs (J/2)·2² = 2J. Both cases are contained in J(1 − s_i s_j), the Ising model.

Its transition follows from two expansions. Allow couplings J_x and J_y, with K_x = J_x/(k_BT) and K_y = J_y/(k_BT). For any bond,

exp(K s s′) = cosh K (1 + s s′ tanh K).

Summing over signs removes every term in which some s_i appears an odd number of times. What remains is a sum over closed loops with weight tanh K_x or tanh K_y per segment. Alternatively, start from the aligned state. Every broken bond contributes exp(−2K), and the lines separating opposite domains are again closed loops; a segment running along x crosses a y bond. The two sums agree, up to smooth prefactors and boundary terms, if the second is taken at couplings K̃ with

exp(−2K̃_y) = tanh K_x, exp(−2K̃_x) = tanh K_y.

Write t = tanh K_x. Then

sinh 2K̃_y = (1/t − t)/2 = (1 − t²)/(2t) = 1/sinh 2K_x.

High temperature is thereby mapped to low temperature, and the product sinh 2K_x sinh 2K_y is turned into its inverse. If the product differed from 1 at a transition, the image point would be a second transition with both couplings larger or both smaller. Assuming that only one transition is met as both couplings rise, the product must be 1 there:

sinh(2J_x/k_BTc) sinh(2J_y/k_BTc) = 1.

For J_x = J_y = J this gives 2J/(k_BTc) = ln(1 + √2), or

k_BTc = 2J/ln(1 + √2) = 2.269 J.

E_b has dropped out. In this limit the barrier is high enough to hold |u| at 1, and raising it further changes nothing. Two sheets with identical wells and couplings J and 2J have Curie temperatures in the ratio 1:2.

**5. How order is lost: walls instead of uniform reversal**

Reversing all N cells together costs N E_b at the top of the path. With E_b = 60 meV, a patch of 16 × 16 cells needs 256 × 60 meV = 15.4 eV, against a thermal energy of about 26 meV at 300 K. The uniform path does not describe how a large sheet loses its order. Neighbouring regions become different, and the bonds between them set the price.

For weak coupling, let the cells beside a straight wall have u = ±(1 − a), with the others at ±1. In units of E_b, per cell of wall, the bond across the wall costs (κ/2)[2(1 − a)]² = 2κ(1 − a)², and the two displaced cells cost 4a² each. To second order in κ,

σ/E_b = 2κ − 4κa + 8a².

The omitted terms, of order κa² and a³, are of third order because a turns out proportional to κ. Minimizing, −4κ + 16a = 0, so a = κ/4 and

σ/E_b = 2κ − κ² + κ²/2 = 2κ − κ²/2.

For strong coupling the wall spreads over many cells and u becomes a smooth function of x, measured in cells:

σ/E_b = ∫ [(1 − u²)² + (κ/2)(du/dx)²] dx.

Completing the square in the integrand gives

[(1 − u²) − √(κ/2) du/dx]² + √(2κ)(1 − u²) du/dx.

The square vanishes for u = tanh[x√(2/κ)]. The last term integrates to √(2κ) ∫ (1 − u²) du from −1 to 1, so

σ = (4/3)√(2κ) E_b.

The same uniform well therefore supports walls of very different cost. For J = 10 meV, κ = 1/6 and the weak-coupling formula gives 19.17 meV; the relaxed lattice wall has 19.18 meV. For J = 180 meV, κ = 3 and the smooth formula gives 196 meV against 190.32 meV. The 3% excess accompanies a wall whose length √(κ/2) is just 1.2 cells, so the continuum is only roughly justified.

Two straight walls across the 16 × 16 patch at J = 10 meV cost 2 × 16 × 19.18 meV = 0.61 eV, far below 15.4 eV. At positive temperature walls also bend, and the many shapes open to them lower their free energy. The zero-temperature wall energy is thus a scale for Tc and not a formula for it.

**6. Small fluctuations and the reversed well**

The missing information is already present in small vibrations about one minimum. With u_i = 1 + η_i the energy to second order is

E/E_b = Σ_i 4η_i² + (κ/2) Σ_<ij> (η_i − η_j)².

For a plane wave with phases q_x and q_y per cell, a difference along x contributes |1 − exp(iq_x)|² = 2 − 2cos q_x. The curvature per mode is therefore

C(q) = 8 + 2κ(2 − cos q_x − cos q_y).

The uniform well fixes C(0) = 8 and no other value. At q = (π, 0) the curvature is 8 + 4κ, so in physical units the difference from q = 0 is 4J/P0². In this model, that one additional calculation supplies J.

Coupling also changes what a single cell experiences. Freeze its four neighbours at u = 1. Its energy is (u² − 1)² + 2κ(u − 1)², with derivative

4u(u² − 1) + 4κ(u − 1) = 4(u − 1)(u² + u + κ).

The quadratic factor has roots u = [−1 ± √(1 − 4κ)]/2. For κ < 1/4 the lower root is a reversed local minimum. For κ > 1/4 there are no such roots, and a lone reversed cell relaxes back. With E_b = 60 meV the boundary is J = 15 meV. Below it, a cell inside a uniform domain can stay reversed while its neighbours stand still; above it, it cannot. The boundary depends on the surroundings. With two neighbours at +1 and two at −1, the cell's energy is (u² − 1)² + 2κu² plus a constant, which keeps two minima up to κ = 1. These are changes of local mechanism, not phase transitions.

**7. Why Tc is not simply proportional to J**

Mean-field theory isolates the effect of a changing |u|. Replace each neighbour by the average m. Apart from a constant, a cell then has energy, in units of E_b,

W(u) − 4κmu, W = (u² − 1)² + 2κu².

Let t = k_BT/E_b. Expanding the Boltzmann factor to first order in m gives

m = ⟨u⟩ = (4κm/t)⟨u²⟩,

where the last average is taken with W alone. A nonzero m first appears at

t = 4κ⟨u²⟩.

The mean square at this temperature obeys a simple identity. Integrating the derivative of u exp(−W/t) over all u gives ⟨uW′⟩ = t, that is,

4⟨u⁴⟩ + 4(κ − 1)⟨u²⟩ = t.

Inserting t = 4κ⟨u²⟩ leaves ⟨u⁴⟩ = ⟨u²⟩. For rigid cells ⟨u²⟩ = 1 and k_BTc = 4J. For large κ the term 2κu² dominates W and the distribution becomes Gaussian, for which ⟨u⁴⟩ = 3⟨u²⟩². Then ⟨u²⟩ = 1/3 and k_BTc = 4J/3.

Within mean field, stronger coupling thus raises Tc less than proportionally, because the transition occurs with smaller mean square polarization. This is where the barrier acts: it holds |u| near 1. The slope 4/3 belongs to mean field and is not a result for the real two-dimensional fluctuations, which mean field omits.

**8. Including the fluctuations**

To keep them, consider an infinitely long strip, L cells around, closed into a cylinder. The Boltzmann weight linking one ring of cells to the next is a transfer matrix with largest eigenvalues λ0 > λ1. Correlations along the strip decay as (λ1/λ0)^x, so

1/ξ = ln(λ0/λ1).

A continuous transition with one scalar order parameter and short-range coupling is taken to be in the two-dimensional Ising class, where correlations in the plane at Tc fall as r^(−1/4). The conformal map z = exp(2πw/L) carries the cylinder to the plane. The local change of scale gives each of the two points a factor |dz/dw|^(1/8), which is proportional to |z|^(1/8). For distant points, |z2| ≫ |z1|, the distance in the plane is close to |z2|, so the correlation is proportional to (|z1||z2|)^(1/8) |z2|^(−1/4) = (|z1|/|z2|)^(1/8) = exp[−2πx/(8L)], and hence

L/ξ = π/4 at Tc.

For finite L the quantity L/ξ has a leading correction taken as L⁻², while its slope in temperature grows as L. The temperature satisfying the condition is then off by an amount proportional to L⁻³. Eliminating this term between L = 4 and L = 5 gives

Tc = (125 T_5 − 64 T_4)/61.

For rigid cells the procedure gives 2.27026 J, within 0.05% of the exact 2.26919 J. For E_b = 60 meV it gives:

J = 5 meV: k_BTc = 0.168 E_b, Tc = 117 K
J = 10 meV: k_BTc = 0.294 E_b, Tc = 205 K
J = 20 meV: k_BTc = 0.488 E_b, Tc = 340 K
J = 40 meV: k_BTc = 0.795 E_b, Tc = 553 K
J = 180 meV: k_BTc = 2.39 E_b, Tc = 1660 K

Using widths 3 and 4 instead changes these values by at most 0.25%, the largest change being at J = 180 meV. Widths 5 and 6 leave the J = 10 meV value unchanged to the digits shown and lower the J = 180 meV value by about a further 0.1%, so the third digit of that line is uncertain.

The uniform well is the same in every line. The thermal energy at Tc can lie well below the barrier or above it, so neither "Tc equals the barrier" nor "the barrier is an upper limit" holds. The ratio k_BTc/σ, by contrast, stays between 0.70 and 1.03 over these five cases, although σ changes by a factor of 19. Here the wall energy is the better guide.

Mean field gives 323 K at J = 10 meV and 3240 K at J = 180 meV, too high by factors of 1.6 and 1.9. It has the right cause but not the right number.

A Monte Carlo simulation of 16 × 16 cells shows the contrast at one temperature. At 300 K the mean of |P|/P0 is about 0.1 for J = 10 meV and about 0.8 for J = 20 meV. The first value is not zero because the magnitude of a finite patch's polarization averages to a positive number even in the disordered phase.

**Weighing barrier against coupling.** Start from E_b = 60 meV and J = 10 meV, where Tc = 205 K. Doubling J at fixed barrier gives 340 K. Doubling the barrier at fixed J and P0 gives 234 K. An infinite barrier at the same J gives the rigid limit, 22.7 meV or 263 K. Here the barrier matters through |u|, and its influence saturates.

**The arrangement of the couplings.** Even J_x + J_y does not finish the problem. Keep the sum at 20 meV but use 15 meV along one direction and 5 meV along the other: Tc falls from 205 K to about 190 K. (The strip condition is then applied to the geometric mean of L/ξ for the two strip directions, since rescaling one axis multiplies one value and divides the other by the same factor.) Mean field sees only the sum and misses this change. In the extreme case of 20 meV and zero, the sheet is a set of separate chains. A chain's transfer matrix has strictly positive elements, so λ0 > λ1 at every T > 0; ξ is finite and there is no order.

**9. Set beside a real monolayer**

The barrier of 60 meV, cell length of 0.4 nm and out-of-plane dipole of 0.01 e nm are rough values in the regime of monolayer α-In2Se3. The couplings are chosen to span a range, and 180 meV, with its 1660 K, is a limiting case of the model and not a prediction for a material that must also remain intact. The real lattice is triangular and its switching path involves sideways atomic motion, so none of these temperatures is a computed Curie temperature of In2Se3. Six neighbours instead of four, at J = 10 meV, raise the mean-field Tc by a factor of 1.35.

The most serious omission is the long-range dipole force. Parallel dipoles standing side by side repel with energy p²/(4πε₀r³), which is 2.25 meV at one cell length. By the expansion in section 2, a repulsive product +g u_i u_j equals a negative difference coupling plus on-site terms that belong to the uniform well. Distant dipoles therefore oppose uniform order without showing in the uniform barrier. Counting the nearest-neighbour part as already included in J, the unscreened remainder amounts to 28% of 4J at J = 10 meV. In the rigid mean-field estimate the temperature at which uniform order would appear falls by the same fraction. Without screening, however, uniform order is not the first to appear. A slow modulation with phase q per cell weakens the short-range coupling by an amount proportional to q², but it reduces the dipole repulsion by an amount proportional to q. For small q the second effect wins. In the same rigid mean-field estimate a modulated state therefore orders first, at a temperature about 12% above that for uniform order.

There is also a qualitative effect. Summing 1/r³ along a line at distance x gives 2/x², and summing that over the domains on both sides of a wall gives a logarithm of the domain width. The dipole energy gained by making a wall grows with that logarithm, while the short-range cost σ is fixed. Sufficiently wide domains in an isolated, unscreened sheet therefore split into stripes. The Curie temperatures above apply only when the dipole force beyond nearest neighbours has little effect, either because the dipoles are weak or because charges outside the sheet screen them well. For the dipole used here and J = 10 meV the unscreened force is not negligible: at zero temperature, rigid cells with wall cost σ favour straight stripes about 12 cells wide. The 205 K found for that coupling therefore presupposes screening. A single electrode does not provide it: the image of an out-of-plane dipole in a conducting plane is parallel to the dipole, so at distances much greater than the gap the repulsion is doubled. Two connected electrodes, one above and one below, do cut off the force, but they must be close. In the rigid mean-field estimate at J = 10 meV, uniform order is the first to appear with empty gaps of 3 cells on each side, but only just: with gaps of 3.5, 4 or 5 cells a modulated state comes first. Even with gaps of 3 its temperature is about 17% lower than without the distant dipole force, so the 205 K would still need correction. These estimates also treat each cell as a point dipole, although a real layer is thicker than one cell length. If the same dipole is made of two opposite charges 0.7 nm apart, the unscreened reduction of 28% becomes 21%, and the stripes are about 19 cells wide instead of 12.

Quantum corrections are small for these numbers. Take a rough moving mass M of 79 u and a displacement d = 0.10 nm from the barrier top to a well. A cell between fixed neighbours has ω² = (8E_b + 4J)/(Md²), giving ħω = 5.25 meV at J = 10 meV. The quantum variance exceeds the classical one by the factor y coth y, with y = ħω/(2k_BTc) = 5.25/(2 × 17.64) = 0.149, an increase of 0.74%. The tunnelling action of one cell, (4/3)d√(2ME_b)/ħ, is 63.5, so tunnelling between its wells is negligible.

Strain, defects and additional polar states are not sized here. Strain can make the transition discontinuous, and then the Ising condition of section 8 no longer applies.

For a real sheet, the uniform barrier should accordingly be accompanied by energies of non-uniform states: the polar vibration at several wavevectors, walls in different directions, and the long-range electrostatic part under the intended screening. Two materials with equal barriers can be ranked by Tc only after these have been compared. The numerical output follows.

Values computed for the example and the checks

```
Uniform barrier: 60.0 meV per cell
Direct barrier/E_b, kappa 0.2 and 3: 1.0000, 1.0000
Cell length: 0.40 nm
Cell dipole: 0.010 e nm
Sheet polarization: 10.01 pC/m
J=5 meV: kappa=0.0833, kTc/E_b=0.1677
  Tc=116.8 K; kTc=10.06 meV
  mean-field Tc=189.8 K
  wall energy=9.79 meV per cell
  width shift=-0.000%; node shift=0.0000%
J=10 meV: kappa=0.1667, kTc/E_b=0.2940
  Tc=204.7 K; kTc=17.64 meV
  mean-field Tc=323.1 K
  wall energy=19.18 meV per cell
  width shift=0.005%; node shift=0.0000%
J=20 meV: kappa=0.3333, kTc/E_b=0.4879
  Tc=339.7 K; kTc=29.27 meV
  mean-field Tc=541.7 K
  wall energy=36.81 meV per cell
  width shift=0.011%; node shift=0.0000%
J=40 meV: kappa=0.6667, kTc/E_b=0.7948
  Tc=553.4 K; kTc=47.69 meV
  mean-field Tc=920.9 K
  wall energy=67.79 meV per cell
  width shift=0.006%; node shift=0.0002%
J=180 meV: kappa=3.0000, kTc/E_b=2.3877
  Tc=1662.5 K; kTc=143.26 meV
  mean-field Tc=3239.1 K
  wall energy=190.32 meV per cell
  width shift=-0.247%; node shift=0.0073%
J=10 meV, barrier 120 meV: Tc=233.5 K
Ising kTc/J: exact 2.26919, strip 2.27026
Continuous-cell small-kappa limit kTc/J: 2.27057
3:1 Ising kTc/mean J: exact 2.07809, strip 2.07610
Couplings 15 and 5 meV: Tc=190.6 K
Binder J=10 meV, 0.9/1.1 Tc: 0.661/0.370
Binder J=40 meV, 0.9/1.1 Tc: 0.659/0.387
Binder J=180 meV, 0.9/1.1 Tc: 0.641/0.465
300 K mean |P|/P0, 16x16: J=10 0.108, J=20 0.816
Neighbour dipole energy: 2.250 meV
Far dipole sum/(4J), J=10 meV: 0.283
Mean-field Tc ratio, six/four neighbours: 1.352
Rough moving mass: 79 u
Rough displacement to a well: 0.10 nm
Local vibration quantum, J=10 meV: 5.25 meV
Quantum increase of local variance at Tc: 0.74%
One-cell tunnelling action/hbar: 63.5
```
